# Finite-Volume Poisson Solver Across an Oxide–Silicon Interface on Nonuniform Meshes: a numerical check

```python
"""
Result under test: for d/dx(eps dphi/dx) = -rho across an oxide-silicon interface,
a finite-volume scheme converges to the solution with continuous displacement D,
while the scheme eps_i * (three-point curvature) = -rho_i converges to a solution
with continuous electric field, in which D jumps by eps_si/eps_ox.
Symbols: x position (nm), oxide at x<0, p-type silicon at x>0; phi potential (V),
zero in the bulk; gate potential measured from flat band; densities in 1/nm^3;
eps in elementary charges/(V nm); D = -eps dphi/dx in elementary charges/nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, gamma, ai_zeros

# Rough typical material parameters and chosen example parameters
T_ROOM, T_HOT = 300.0, 373.0
K_OX, K_SI = 3.9, 11.7
T_OX, DEPTH, GATE = 5.0, 400.0, 1.5
ACCEPTORS, NI = 1e17 * 1e-21, 1e10 * 1e-21
GAP, M_LONG, M_TRANS = 1.12, 0.916, 0.19
EPS0 = const.epsilon_0 / const.e * 1e-9
EPS_OX, EPS_SI = K_OX * EPS0, K_SI * EPS0
KB = const.k / const.e
VT = KB * T_ROOM
HB2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
TO_UC = const.e * 1e20                                   # e/nm^2 -> uC/cm^2
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
NC = 12 * (M_DOS * VT / (4 * np.pi * HB2M)) ** 1.5        # six valleys, two spins


def bulk_densities(ni):
    holes = ACCEPTORS / 2 + np.sqrt(ACCEPTORS**2 / 4 + ni**2)
    return holes, ni**2 / holes


P0, N0 = bulk_densities(NI)


def charge(phi):
    return P0 * np.exp(-phi / VT) - N0 * np.exp(phi / VT) - ACCEPTORS


def charge_slope(phi):
    return -(P0 * np.exp(-phi / VT) + N0 * np.exp(phi / VT)) / VT


def fermi_integral(order, eta):
    top = max(eta, 0.0) + 50.0
    value = quad(lambda t: t**order * expit(eta - t), 0, top, limit=200)[0]
    return value / gamma(order + 1)


def surface_state(eps_ox=EPS_OX, temp=T_ROOM, ni=NI, degenerate=False, sheet=0.0):
    """Scalar solution from the first integral: surface potential, field, electrons."""
    vt = KB * temp
    p0, n0 = bulk_densities(ni)

    def electrons(phi):
        if degenerate:
            return NC * fermi_integral(0.5, phi / vt + np.log(n0 / NC))
        return n0 * np.exp(phi / vt)

    def field(phi):
        if degenerate:
            part = NC * vt * fermi_integral(1.5, phi / vt + np.log(n0 / NC))
        else:
            part = n0 * vt * np.expm1(phi / vt)
        work = ACCEPTORS * phi + p0 * vt * np.expm1(-phi / vt) + part
        return np.sqrt(2 * work / EPS_SI)

    def gate_error(phi):
        return phi + T_OX * (EPS_SI * field(phi) - sheet) / eps_ox - GATE

    phi_s = brentq(gate_error, 0.01, GATE, xtol=1e-13)
    n_sheet = quad(lambda p: electrons(p) / field(p), phi_s - 0.6, phi_s,
                   limit=200, epsabs=1e-12, epsrel=1e-8)[0]
    return phi_s, field(phi_s), n_sheet


def make_mesh(n_si):
    """Graded mesh whose neighbouring spacings alternate at every refinement."""
    def parameter(n):
        s = np.arange(n + 1) / n
        s[1:-1] += 0.3 * (-1.0) ** np.arange(1, n) / n
        return s
    n_ox = n_si // 10
    x_si = DEPTH * np.expm1(6 * parameter(n_si)) / np.expm1(6)
    x_ox = -T_OX * np.expm1(1.5 * parameter(n_ox)) / np.expm1(1.5)
    return np.concatenate((x_ox[:0:-1], x_si)), n_ox


def solve_poisson(x, k, scheme, sheet=0.0, eps_node=EPS_SI):
    """Newton solution; k is the index of the interface node."""
    h = np.diff(x)
    node = np.arange(1, len(x) - 1)
    fixed = np.where(node == k, sheet, 0.0)
    if scheme == "volume":
        in_si = np.arange(len(h)) >= k
        conductance = np.where(in_si, EPS_SI, EPS_OX) / h
        left, right = conductance[:-1], conductance[1:]
        h_si = np.where(in_si, h, 0.0)
        weight = 0.5 * (h_si[:-1] + h_si[1:])
    else:
        eps = np.where(node < k, EPS_OX, EPS_SI)
        eps[node == k] = eps_node
        mean = 0.5 * (h[:-1] + h[1:])
        left, right = eps / (mean * h[:-1]), eps / (mean * h[1:])
        weight = np.where(node >= k, 1.0, 0.0)

    width = np.sqrt(2 * EPS_SI * 0.95 / ACCEPTORS)
    phi = np.where(x < 0, 0.95 - (GATE - 0.95) * x / T_OX,
                   0.95 * np.clip(1 - x / width, 0, 1) ** 2)
    phi[0], phi[-1] = GATE, 0.0

    def residual(p):
        return (right * (p[2:] - p[1:-1]) - left * (p[1:-1] - p[:-2])
                + weight * charge(p[1:-1]) + fixed)

    for _ in range(200):
        res = residual(phi)
        band = np.zeros((3, len(node)))
        band[0, 1:], band[2, :-1] = right[:-1], left[1:]
        band[1] = -(left + right) + weight * charge_slope(phi[1:-1])
        step = np.zeros_like(phi)
        step[1:-1] = solve_banded((1, 1), band, -res)
        size, scale = np.max(np.abs(step)), 1.0
        if size > 1e-3:
            start = np.linalg.norm(res)
            while scale > 1e-3 and np.linalg.norm(residual(phi + scale * step)) > start:
                scale /= 2
        phi = phi + scale * step
        if size < 1e-9:
            return phi
    raise AssertionError("Newton iteration did not converge")


def interface_displacements(x, phi, k):
    """One-sided D in the oxide and, from a three-point slope, in the silicon."""
    d_ox = -EPS_OX * (phi[k] - phi[k - 1]) / (x[k] - x[k - 1])
    a, b = x[k + 1] - x[k], x[k + 2] - x[k + 1]
    slope = (-(2 * a + b) / (a * (a + b)) * phi[k] + (a + b) / (a * b) * phi[k + 1]
             - a / (b * (a + b)) * phi[k + 2])
    return d_ox, -EPS_SI * slope


def electron_sheet(x, phi, k):
    return trapezoid(N0 * np.exp(phi[k:] / VT), x[k:])


# Independent scalar references: true problem and field-continuous problem
phi_ref, field_ref, sheet_ref = surface_state()
phi_bad, field_bad, sheet_bad = surface_state(eps_ox=EPS_SI)

# Refinement study of both schemes
rows = []
for n in (200, 800, 3200):
    x, k = make_mesh(n)
    fv = solve_poisson(x, k, "volume")
    pw = solve_poisson(x, k, "pointwise")
    fv_d, pw_d = interface_displacements(x, fv, k), interface_displacements(x, pw, k)
    rows.append((n, fv[k], fv[k] - phi_ref, fv_d[1] / fv_d[0],
                 pw[k], pw[k] - phi_bad, pw_d[1] / pw_d[0]))
fv_ratio = rows[1][2] / rows[2][2]
pw_ratio = rows[1][5] / rows[2][5]
assert 14 < fv_ratio < 18, fv_ratio          # second order: 16 for fourfold refinement
assert 3.3 < pw_ratio < 4.7, pw_ratio        # first order, towards the wrong problem
assert abs(rows[2][2]) < 1e-5
assert abs(rows[2][3] - 1) < 1e-3
assert abs(rows[2][6] / (K_SI / K_OX) - 1) < 0.02
assert abs(fv_d[0] / (EPS_SI * field_ref) - 1) < 1e-4
fv_sheet, pw_sheet = electron_sheet(x, fv, k), electron_sheet(x, pw, k)
assert abs(fv_sheet / sheet_ref - 1) < 1e-3
assert abs(pw_sheet / sheet_bad - 1) < 0.02
other = solve_poisson(x, k, "pointwise", eps_node=EPS_OX)
assert abs(other[k] - phi_bad) < 2e-3 and abs(pw[k] - phi_bad) < 2e-3
assert abs(phi_bad - phi_ref) > 0.02         # the two limits are well separated

# Interface sheet charge must produce exactly the corresponding displacement jump
sigma = 5e11 * 1e-14
with_sheet = solve_poisson(x, k, "volume", sheet=sigma)
sheet_phi = surface_state(sheet=sigma)[0]
jump = np.diff(interface_displacements(x, with_sheet, k))[0]
assert abs(with_sheet[k] - sheet_phi) < 1e-5
assert abs(jump / sigma - 1) < 5e-3

# Reference profile from the first-order equation for the potential


def profile_slope(_, phi):
    work = (ACCEPTORS * phi + P0 * VT * np.expm1(-phi / VT)
            + N0 * VT * np.expm1(phi / VT))
    return -np.sqrt(2 * work / EPS_SI)


profile = solve_ivp(profile_slope, (0, 50), [phi_ref], method="DOP853",
                    rtol=1e-11, atol=1e-13, max_step=0.5, dense_output=True).sol
near = (x >= 0) & (x <= 50)
profile_error = np.max(np.abs(fv[near] - profile(x[near])[0]))
assert profile_error < 2e-5

# Exact hat-weighted balance on an interface cell with a coarse silicon spacing
e_ox = (GATE - phi_ref) / T_OX
h_cell = 0.7
mean_d = EPS_SI * (phi_ref - profile(h_cell)[0]) / h_cell
hat_charge = quad(lambda s: charge(profile(s)[0]) * (1 - s / h_cell), 0, h_cell)[0]
assert abs(mean_d - EPS_OX * e_ox - hat_charge) < 1e-7

# Pointwise operator applied to the true potential: divergence as 1/h
operator = []
for h in (0.1, 0.01):
    second = (profile(h)[0] - 2 * phi_ref + phi_ref + e_ox * h) / h**2
    operator.append(EPS_SI * second)
assert abs(0.01 * operator[1] / (EPS_SI * (e_ox - field_ref)) - 1) < 0.01
assert operator[1] / operator[0] > 8

# Neglected effects: statistics and temperature
d_eta = 1e-3
derivative = (fermi_integral(1.5, 1 + d_eta) - fermi_integral(1.5, 1 - d_eta)) / (2 * d_eta)
assert abs(derivative / fermi_integral(0.5, 1.0) - 1) < 1e-5
fd_phi, _, fd_sheet = surface_state(degenerate=True)
ni_hot = NI * (T_HOT / T_ROOM) ** 1.5 * np.exp(-GAP / (2 * KB) * (1 / T_HOT - 1 / T_ROOM))
hot_sheet = surface_state(temp=T_HOT, ni=ni_hot)[2]

# Neglected effects: confinement, from subbands in the fixed classical potential;
# the electron change treats their Fermi shift as a wider gap and solves for phi again
dz = 0.05
z = dz * np.arange(1, 800)


def subbands(potential, mass, count=15):
    kinetic = HB2M / (mass * dz**2)
    energy, wave = eigh_tridiagonal(potential + 2 * kinetic, -kinetic * np.ones(len(z) - 1),
                                    select="i", select_range=(0, count - 1))
    return energy, z @ wave**2


airy = -ai_zeros(1)[0][0] * (HB2M / M_LONG * 0.05**2) ** (1 / 3)
assert abs(subbands(0.05 * z, M_LONG)[0][0] / airy - 1) < 2e-3
well = phi_ref - profile(z)[0]
e_two, c_two = subbands(well, M_LONG)
e_four, c_four = subbands(well, M_TRANS)
levels, centres = np.concatenate((e_two, e_four)), np.concatenate((c_two, c_four))
dos = np.concatenate((np.full(len(e_two), 2 * M_TRANS),
                      np.full(len(e_four), 4 * np.sqrt(M_LONG * M_TRANS)))) / (2 * np.pi * HB2M)


def filling(fermi):
    return dos * VT * np.logaddexp(0, (fermi - levels) / VT)


fermi_q = brentq(lambda e: filling(e).sum() - sheet_ref, -1.0, 1.0)
n_surface = N0 * np.exp(phi_ref / VT)
fermi_shift = fermi_q - VT * np.log(n_surface / NC)
centre_q = filling(fermi_q) @ centres / sheet_ref
n_x = N0 * np.exp(fv[k:] / VT)
centre_c = trapezoid(n_x * x[k:], x[k:]) / fv_sheet
quantum_sheet = surface_state(ni=NI * np.exp(-fermi_shift / (2 * VT)))[2]

# Neglected effects: acceptor ionization, breakdown, tunnelling
NV, E_ACC = 2.7e19 * 1e-21, 0.045
b = 4 * np.exp(E_ACC / VT) / NV
ionized = (-1 + np.sqrt(1 + 4 * b * ACCEPTORS)) / (2 * b * ACCEPTORS)
BREAKDOWN, BARRIER, M_OX = 10.0, 3.1, 0.5
exponent = 2 * quad(lambda s: np.sqrt((BARRIER - e_two[0] - e_ox * s) * M_OX / HB2M), 0, T_OX)[0]
attempt = e_two[0] * const.e / const.h
leakage = const.e * sheet_ref * 1e14 * attempt * np.exp(-exponent)
assert phi_ref < GAP

print(f"temperature {T_ROOM:.0f} K; gate above flat band {GATE:.2f} V")
print(f"oxide thickness {T_OX:.1f} nm; silicon depth {DEPTH:.0f} nm")
print(f"relative permittivity: oxide {K_OX}, silicon {K_SI}, ratio {K_SI/K_OX:.3f}")
print(f"acceptors {ACCEPTORS*1e21:.1e} cm^-3; intrinsic density {NI*1e21:.1e} cm^-3")
print(f"thermal voltage {VT*1e3:.3f} mV")
print(f"finest mesh: {k} oxide and {len(x)-1-k} silicon intervals")
print(f"spacing beside interface: oxide {x[k]-x[k-1]:.5f} nm, silicon {x[k+1]-x[k]:.5f} nm")
print(f"largest spacing {np.max(np.diff(x)):.3f} nm")
print(f"scalar reference: surface potential {phi_ref:.6f} V")
print(f"field-continuous reference: surface potential {phi_bad:.6f} V")
for r in rows:
    print(f"N={r[0]} volume: phi_s {r[1]:.6f} V, error {r[2]*1e6:.3f} uV, D_si/D_ox {r[3]:.5f}")
    print(f"N={r[0]} pointwise: phi_s {r[4]:.6f} V, D_si/D_ox {r[6]:.4f}")
    print(f"N={r[0]} pointwise minus field-continuous limit {r[5]*1e3:.4f} mV")
print(f"error ratio N=800 to 3200: volume {fv_ratio:.2f}, pointwise {pw_ratio:.2f}")
print(f"volume D: oxide {fv_d[0]*TO_UC:.5f}, silicon {fv_d[1]*TO_UC:.5f} uC/cm2")
print(f"pointwise D: oxide {pw_d[0]*TO_UC:.5f}, silicon {pw_d[1]*TO_UC:.5f} uC/cm2")
print(f"field (reference): oxide {e_ox*10:.4f}, silicon {field_ref*10:.4f} MV/cm")
print(f"electron sheet: volume {fv_sheet*1e14:.4e}, pointwise {pw_sheet*1e14:.4e} cm^-2")
print(f"pointwise/volume electron sheet {pw_sheet/fv_sheet:.3f}")
print(f"largest profile error, first 50 nm {profile_error*1e6:.3f} uV")
print(f"sheet charge test: {sigma*1e14:.1e} e/cm2, recovered jump {jump*1e14:.4e} e/cm2")
print(f"surface potential with sheet charge {with_sheet[k]:.6f} V")
print(f"hat balance, silicon spacing {h_cell} nm: oxide D {EPS_OX*e_ox*TO_UC:.5f} uC/cm2")
print(f"hat balance: mean silicon D {mean_d*TO_UC:.5f}, charge {hat_charge*TO_UC:.5f} uC/cm2")
print(f"eps*curvature of true phi: h=0.1 nm {operator[0]*1e21:.3e}, "
      f"h=0.01 nm {operator[1]*1e21:.3e} e/cm3")
print(f"true -rho at silicon surface {-charge(phi_ref)*1e21:.3e} e/cm3")
print(f"conduction-band density of states {NC*1e21:.3e} cm^-3")
print(f"surface electron density {n_surface*1e21:.3e} cm^-3")
print(f"Fermi-Dirac: phi_s change {(fd_phi-phi_ref)*1e3:.2f} mV, "
      f"electron change {(fd_sheet/sheet_ref-1)*100:.2f} %")
print(f"confinement masses: {M_LONG} and {M_TRANS} electron masses")
print(f"lowest levels: twofold {e_two[0]*1e3:.1f}, fourfold {e_four[0]*1e3:.1f} meV")
print(f"mean electron depth: classical {centre_c:.3f}, quantum {centre_q:.3f} nm")
print(f"added equivalent oxide {(centre_q-centre_c)*K_OX/K_SI:.3f} nm")
print(f"confinement Fermi shift {fermi_shift*1e3:.1f} meV, "
      f"electron change {(quantum_sheet/sheet_ref-1)*100:.1f} %")
print(f"at {T_HOT:.0f} K: electron change {(hot_sheet/sheet_ref-1)*100:.1f} %")
print(f"ionized bulk acceptors {ionized*100:.1f} %, "
      f"bulk level shift {-VT*np.log(ionized)*1e3:.2f} meV")
print(f"oxide field / rough breakdown field of {BREAKDOWN:.0f} MV/cm: {e_ox*10/BREAKDOWN:.3f}")
print(f"tunnel barrier {BARRIER} eV, oxide mass {M_OX}: WKB exponent {exponent:.1f}")
print(f"rough gate leakage {leakage:.1e} A/cm2")
print(f"band bending / gap of {GAP} eV: {phi_ref/GAP:.3f}")
print("no test failed")
```

Printed output:

```
temperature 300 K; gate above flat band 1.50 V
oxide thickness 5.0 nm; silicon depth 400 nm
relative permittivity: oxide 3.9, silicon 11.7, ratio 3.000
acceptors 1.0e+17 cm^-3; intrinsic density 1.0e+10 cm^-3
thermal voltage 25.852 mV
finest mesh: 320 oxide and 3200 silicon intervals
spacing beside interface: oxide 0.00472 nm, silicon 0.00131 nm
largest spacing 1.197 nm
scalar reference: surface potential 0.958571 V
field-continuous reference: surface potential 1.015270 V
N=200 volume: phi_s 0.958547 V, error -24.451 uV, D_si/D_ox 0.99983
N=200 pointwise: phi_s 1.012116 V, D_si/D_ox 2.8110
N=200 pointwise minus field-continuous limit -3.1542 mV
N=800 volume: phi_s 0.958570 V, error -1.539 uV, D_si/D_ox 0.99999
N=800 pointwise: phi_s 1.014456 V, D_si/D_ox 2.9498
N=800 pointwise minus field-continuous limit -0.8141 mV
N=3200 volume: phi_s 0.958571 V, error -0.096 uV, D_si/D_ox 1.00000
N=3200 pointwise: phi_s 1.015065 V, D_si/D_ox 2.9872
N=3200 pointwise minus field-continuous limit -0.2052 mV
error ratio N=800 to 3200: volume 15.97, pointwise 3.97
volume D: oxide 0.37393, silicon 0.37392 uC/cm2
pointwise D: oxide 0.33491, silicon 1.00045 uC/cm2
field (reference): oxide 1.0829, silicon 0.3610 MV/cm
electron sheet: volume 1.2499e+12, pointwise 5.1503e+12 cm^-2
pointwise/volume electron sheet 4.121
largest profile error, first 50 nm 0.323 uV
sheet charge test: 5.0e+11 e/cm2, recovered jump 5.0000e+11 e/cm2
surface potential with sheet charge 0.969766 V
hat balance, silicon spacing 0.7 nm: oxide D 0.37392 uC/cm2
hat balance: mean silicon D 0.31959, charge -0.05433 uC/cm2
eps*curvature of true phi: h=0.1 nm 4.729e+20, h=0.01 nm 4.674e+21 e/cm3
true -rho at silicon surface 1.279e+19 e/cm3
conduction-band density of states 2.738e+19 cm^-3
surface electron density 1.269e+19 cm^-3
Fermi-Dirac: phi_s change 1.78 mV, electron change -0.67 %
confinement masses: 0.916 and 0.19 electron masses
lowest levels: twofold 70.0, fourfold 109.2 meV
mean electron depth: classical 1.246, quantum 3.099 nm
added equivalent oxide 0.618 nm
confinement Fermi shift 38.1 meV, electron change -13.3 %
at 373 K: electron change 24.0 %
ionized bulk acceptors 92.7 %, bulk level shift 1.95 meV
oxide field / rough breakdown field of 10 MV/cm: 0.108
tunnel barrier 3.1 eV, oxide mass 0.5: WKB exponent 60.2
rough gate leakage 2.6e-20 A/cm2
band bending / gap of 1.12 eV: 0.856
no test failed
```
